**Finite-size energy for logarithmic charges in a square cell**

The program tests $E_{\rm per}-E_{\rm iso}=\tfrac12q^2\ln L+\tfrac12c_0q^2+\pi(qQ-p^2)/(2A)+O(L^{-4})$ for a frozen density with zero macroscopic field. Here $q$, $\mathbf p$ and $Q$ are its charge, dipole and second moment, $L$ is the cell side, $A=L^2$, and $c_0=-1.3105329$; lengths are in $\ell$ and energies in the coupling $g$. It asserts that the closed form and local expansion of the periodic potential agree with Ewald summation, and that the Gaussian pair energy agrees with quadrature. Reciprocal-space energies of three Gaussian charges then show errors falling by factors of 16.00 after three terms and 255.9 after the quartic term when $L$ doubles from 12 to 24. A direct sum over a circular cluster confirms the boundary energy $\pi p^2/(2A)$ for a neutral pair. Minimization with a spring-bound charge confirms the leading relaxation energy, with a deviation of about 0.2 per cent of the minimized value at $L=40$.

## Program and output

```python
# Result under test: finite-size energy of charges interacting by -ln r.
# A compact density (charge q, dipole p, second moment Q = int rho r^2) is
# repeated on a square lattice of side L, area A = L^2, with a uniform
# neutralizing background and zero macroscopic field. Then
#   E_per - E_iso = q^2 ln(L)/2 + c0 q^2/2 + pi (q Q - p^2)/(2 A) + O(L^-4).
# The L^-4 term for a frozen density is a4 Re(q M4 - 4 M1 M3 + 3 M2^2)/L^4,
# with harmonic moments Mn = int rho (x + i y)^n.
# Units: length l, unit charge e, energy g (coupling of the log interaction).
import numpy as np
from scipy.special import exp1
from scipy.optimize import minimize_scalar

PI = np.pi
m = np.arange(1, 30)
bose = 1.0 / np.expm1(2 * PI * m)
c0 = PI / 6 - np.log(2 * PI) + 2 * np.sum(bose / m)
a2 = PI**2 / 6 - 4 * PI**2 * np.sum(m * bose)
a4 = PI**4 / 180 + 4 * PI**4 / 3 * np.sum(m**3 * bose)


def ewald_potential(x, y, eta=2.0):
    """Zero-mean periodic potential of a unit charge, cell side 1."""
    n = np.arange(-6, 7)
    i, j = np.meshgrid(n, n, indexing="ij")
    real = 0.5 * np.sum(exp1(eta**2 * ((x - i)**2 + (y - j)**2)))
    keep = (i != 0) | (j != 0)
    i, j = i[keep], j[keep]
    g2 = 4 * PI**2 * (i**2 + j**2)
    recip = np.sum(2 * PI / g2 * np.exp(-g2 / (4 * eta**2))
                   * np.cos(2 * PI * (i * x + j * y)))
    return real + recip - PI / (2 * eta**2)


def strip_potential(x, y):
    """Same potential after one Fourier index is summed in closed form."""
    k = np.arange(1, 400)
    y = abs(y)
    ratio = ((np.exp(-2 * PI * k * y) + np.exp(-2 * PI * k * (1 - y)))
             / (1 - np.exp(-2 * PI * k)))
    return (PI * (y * y - y + 1 / 6)
            + np.sum(np.cos(2 * PI * k * x) / k * ratio))


def pair_energy(distance, variance):
    """Mean of -ln|d + xi|, xi Gaussian with this variance per component."""
    if distance < 1e-12:
        return -0.5 * (np.log(2 * variance) - np.euler_gamma)
    d2 = distance**2
    return -0.5 * (np.log(d2) + exp1(d2 / (2 * variance)))


def pair_energy_quadrature(distance, variance):
    """The same mean by polar quadrature about the logarithmic point."""
    node, weight = np.polynomial.legendre.leggauss(200)
    top = np.sqrt(distance + 9 * np.sqrt(variance))
    u, w = 0.5 * top * (node + 1), 0.5 * top * weight
    r = u**2
    angle = 2 * PI * np.arange(240) / 240
    sep2 = (r[:, None]**2 + distance**2
            - 2 * distance * r[:, None] * np.cos(angle))
    ring = np.mean(np.exp(-sep2 / (2 * variance)), axis=1) / variance
    return np.sum(w * 2 * u * r * (-np.log(r)) * ring)


# A charge distribution is a list of Gaussians (charge, x, y, width).
def isolated_energy(dist):
    return 0.5 * sum(a[0] * b[0] * pair_energy(
        np.hypot(a[1] - b[1], a[2] - b[2]), a[3]**2 + b[3]**2)
        for a in dist for b in dist)


def periodic_energy(dist, L):
    """Reciprocal-space sum; the background removes G = 0."""
    top = int(np.ceil(16 * L / (2 * PI)))
    g = 2 * PI / L * np.arange(-top, top + 1)
    gx, gy = g[:, None], g[None, :]
    g2 = gx**2 + gy**2
    rho = sum(c * np.exp(-0.5 * g2 * s * s)
              * np.exp(-1j * gx * x) * np.exp(-1j * gy * y)
              for c, x, y, s in dist)
    g2[top, top] = 1.0
    term = np.abs(rho)**2 / g2
    term[top, top] = 0.0
    return PI / L**2 * np.sum(term)


def moments(dist):
    """Moments by quadrature of the density on a grid."""
    h = 0.1
    t = np.arange(-90, 91) * h
    x, y = t[:, None], t[None, :]
    rho = sum(c / (2 * PI * s * s)
              * np.exp(-((x - cx)**2 + (y - cy)**2) / (2 * s * s))
              for c, cx, cy, s in dist)
    z = x + 1j * y
    harmonic = [np.sum(rho * z**n) * h * h for n in range(5)]
    return harmonic[0].real, np.sum(rho * np.abs(z)**2) * h * h, harmonic


def expansion(dist, L):
    """Log, constant, inverse-area and L^-4 terms."""
    q, Q, M = moments(dist)
    quartic = (q * M[4] - 4 * M[1] * M[3] + 3 * M[2]**2).real
    return np.array([q * q * np.log(L) / 2, c0 * q * q / 2,
                     PI * (q * Q - abs(M[1])**2) / (2 * L**2),
                     a4 * quartic / L**4])


# Kernel: closed strip sum and local expansion against Ewald summation
for x, y in [(0.31, 0.22), (0.05, 0.47), (0.44, 0.13)]:
    assert abs(ewald_potential(x, y) - strip_potential(x, y)) < 1e-11
    assert abs(ewald_potential(x, y) - ewald_potential(x, y, 2.6)) < 1e-11
for angle in (0.0, 0.3, 0.9):
    x, y = 0.05 * np.cos(angle), 0.05 * np.sin(angle)
    local = (-np.log(0.05) + c0 + PI * 0.05**2 / 2
             + a4 * ((x + 1j * y)**4).real)
    assert abs(ewald_potential(x, y) - local) < 1e-10
assert abs(a2 - PI / 2) < 1e-12
for d, v in [(0.0, 0.5), (0.8, 0.41), (1.8, 0.52)]:
    assert abs(pair_energy(d, v) - pair_energy_quadrature(d, v)) < 1e-7

print(f"lattice constant c0 = {c0:.10f} (dimensionless)")
print(f"constant term per q^2, c0/2 = {c0/2:.7f} g/e^2")
print(f"quadratic coefficient from series = {a2:.10f} (dimensionless)")
print(f"quartic coefficient a4 = {a4:.8f} (dimensionless)")

# Main example: charged, asymmetric distribution
charged = [(2.0, 0.8, 0.2, 0.5), (-1.5, -0.9, 0.5, 0.6),
           (0.5, 0.1, -1.0, 0.4)]
print("Gaussian charges: charge (e), x (l), y (l), width (l)")
for item in charged:
    print("  %5.2f %5.2f %5.2f %5.2f" % item)
q, Q, M = moments(charged)
S = q * Q - abs(M[1])**2
shifted = [(c, x + 1.5, y - 0.5, s) for c, x, y, s in charged]
qs, Qs, Ms = moments(shifted)
S_shifted = qs * Qs - abs(Ms[1])**2
assert abs(S - S_shifted) < 1e-9
print(f"total charge q = {q:.4f} e")
print(f"dipole p = ({M[1].real:.4f}, {M[1].imag:.4f}) e l")
print(f"p^2 = {abs(M[1])**2:.4f} e^2 l^2")
print(f"second moment Q = {Q:.4f} e l^2")
print(f"q Q - p^2 = {S:.4f} e^2 l^2")
print("density shifted by (1.5, -0.5) l:")
print(f"  Q = {Qs:.4f} e l^2, p^2 = {abs(Ms[1])**2:.4f} e^2 l^2")
print(f"  q Q - p^2 = {S_shifted:.4f} e^2 l^2")

E_iso = isolated_energy(charged)
print(f"isolated energy = {E_iso:.8f} g")
L0 = 12.0
terms = expansion(charged, L0)
E0 = periodic_energy(charged, L0)
print(f"cell side L = {L0:.1f} l, area A = {L0**2:.1f} l^2")
print(f"  periodic energy = {E0:.8f} g")
print(f"  periodic minus isolated = {E0 - E_iso:.8f} g")
for name, value in zip(("log", "constant", "1/A", "L^-4"), terms):
    print(f"  {name} term = {value:.8f} g")
print(f"  energy after three-term correction = {E0-terms[:3].sum():.8f} g")

print("error left after 2, 3, 4 terms (g), by cell side (l):")
left3, left4 = {}, {}
for L in (8.0, 12.0, 16.0, 24.0):
    t = expansion(charged, L)
    diff = periodic_energy(charged, L) - E_iso
    left3[L], left4[L] = diff - t[:3].sum(), diff - t.sum()
    print(f"  {L:4.0f} {diff-t[:2].sum():12.4e} "
          f"{left3[L]:12.4e} {left4[L]:12.4e}")
ratio3 = left3[12.0] / left3[24.0]
ratio4 = left4[12.0] / left4[24.0]
assert abs(ratio3 / 2**4 - 1) < 0.02
assert abs(ratio4 / 2**8 - 1) < 0.02
print(f"error ratio L=12 to 24, three terms = {ratio3:.3f} (no unit)")
print(f"error ratio L=12 to 24, four terms = {ratio4:.2f} (no unit)")

# Neutral pair: zero macroscopic field against a circular vacuum cluster
neutral = [(1.0, 0.6, 0.3, 0.5), (-1.0, -0.5, -0.2, 0.5)]
Ln = 8.0
n = np.arange(-150, 151)
i, j = np.meshgrid(n, n, indexing="ij")
inside = (i**2 + j**2 <= 150**2) & ((i != 0) | (j != 0))
rx, ry = Ln * i[inside], Ln * j[inside]
images = np.zeros(rx.size)
for a in neutral:
    for b in neutral:
        images -= 0.25 * a[0] * b[0] * np.log(
            (a[1] - b[1] + rx)**2 + (a[2] - b[2] + ry)**2)
cluster = np.sum(images)
periodic = periodic_energy(neutral, Ln) - isolated_energy(neutral)
p2 = abs(moments(neutral)[2][1])**2
surface = PI * p2 / (2 * Ln**2)
assert abs(cluster - periodic - surface) < 1e-6
assert abs(periodic - expansion(neutral, Ln).sum()) < 1e-5
print(f"neutral pair, L = {Ln:.1f} l, p^2 = {p2:.4f} e^2 l^2")
print(f"  image energy, zero macroscopic field = {periodic:.7f} g")
print(f"  image energy, circular vacuum cluster = {cluster:.7f} g")
print(f"  difference = {cluster-periodic:.7f} g")
print(f"  pi p^2/(2A) = {surface:.7f} g")

# Relaxation: the negative charge moves along x on a spring
spring, anchor = 6.0, -0.9


def with_mobile(x):
    c, _, y, s = charged[1]
    return [charged[0], (c, x, y, s), charged[2]]


def relaxed(energy):
    def total(x):
        return energy(with_mobile(x)) + 0.5 * spring * (x - anchor)**2
    found = minimize_scalar(total, bounds=(-1.6, 0.1), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, found.fun, total


x_eq, E_relaxed, total_iso = relaxed(isolated_energy)
h = 1e-3
K = (total_iso(x_eq + h) - 2 * total_iso(x_eq) + total_iso(x_eq - h)) / h**2
assert K > 0 and -1.5 < x_eq < 0.0
frozen = with_mobile(x_eq)
qf, Qf, Mf = moments(frozen)
slope = 2 * charged[1][0] * (qf * x_eq - Mf[1].real)
print(f"spring constant = {spring:.1f} g/l^2, anchor x = {anchor:.1f} l")
print(f"  isolated equilibrium x = {x_eq:.5f} l, curvature = {K:.4f} g/l^2")
print("  cell side (l), relaxation energy and -F^2/(2K) (g):")
deviation = {}
for L in (20.0, 40.0):
    x_per, E_per, _ = relaxed(lambda d: periodic_energy(d, L))
    gain = E_per - E_relaxed - (periodic_energy(frozen, L)
                                - isolated_energy(frozen))
    predicted = -(PI * slope / (2 * L**2))**2 / (2 * K)
    deviation[L] = abs(gain / predicted - 1)
    print(f"  {L:4.0f} {gain:12.5e} {predicted:12.5e}")
assert deviation[40.0] < 0.03
assert deviation[40.0] < deviation[20.0] / 2.5

print("verified")
```

Output:

```
lattice constant c0 = -1.3105329259 (dimensionless)
constant term per q^2, c0/2 = -0.6552665 g/e^2
quadratic coefficient from series = 1.5707963268 (dimensionless)
quartic coefficient a4 = 0.78780300 (dimensionless)
Gaussian charges: charge (e), x (l), y (l), width (l)
   2.00  0.80  0.20  0.50
  -1.50 -0.90  0.50  0.60
   0.50  0.10 -1.00  0.40
total charge q = 1.0000 e
dipole p = (3.0000, -0.8500) e l
p^2 = 9.7225 e^2 l^2
second moment Q = 0.3550 e l^2
q Q - p^2 = -9.3675 e^2 l^2
density shifted by (1.5, -0.5) l:
  Q = 12.7050 e l^2, p^2 = 22.0725 e^2 l^2
  q Q - p^2 = -9.3675 e^2 l^2
isolated energy = 2.54124333 g
cell side L = 12.0 l, area A = 144.0 l^2
  periodic energy = 3.02561055 g
  periodic minus isolated = 0.48436722 g
  log term = 1.24245332 g
  constant term = -0.65526646 g
  1/A term = -0.10218357 g
  L^-4 term = -0.00063601 g
  energy after three-term correction = 2.54060726 g
error left after 2, 3, 4 terms (g), by cell side (l):
     8  -2.3313e-01  -3.2213e-03  -1.4761e-06
    12  -1.0282e-01  -6.3607e-04  -5.7667e-08
    16  -5.7680e-02  -2.0124e-04  -5.7745e-09
    24  -2.5586e-02  -3.9751e-05  -2.2533e-10
error ratio L=12 to 24, three terms = 16.001 (no unit)
error ratio L=12 to 24, four terms = 255.93 (no unit)
neutral pair, L = 8.0 l, p^2 = 1.4600 e^2 l^2
  image energy, zero macroscopic field = -0.0357782 g
  image energy, circular vacuum cluster = 0.0000556 g
  difference = 0.0358338 g
  pi p^2/(2A) = 0.0358338 g
spring constant = 6.0 g/l^2, anchor x = -0.9 l
  isolated equilibrium x = -0.59248 l, curvature = 5.9825 g/l^2
  cell side (l), relaxation energy and -F^2/(2K) (g):
    20 -1.14809e-04 -1.13729e-04
    40 -7.12489e-06 -7.10808e-06
verified
```
